# Kick-out diffusion of gold in silicon: the square-root midplane law

## Question

I have a dislocation-free silicon wafer of thickness $d$ with gold on both faces. Interstitial gold $\mathrm{Au_i}$ moves quickly and becomes substitutional by ejecting a silicon self-interstitial $I$. The equation I was given is

$$\frac{\partial c}{\partial t}=D^*\frac{\partial}{\partial x}\left(\frac{1}{c^2}\frac{\partial c}{\partial x}\right),\qquad c=\frac{C_s}{C_s^{eq}},$$

where $C_s$ is the substitutional gold concentration. I am supposed to separate variables and show that the midplane concentration "initially" grows as $\sqrt t$.

I am stuck on two points. A product $T(t)X(x)$ cannot keep $c=1$ at the surfaces while $T$ grows. And if the wafer starts without gold, the diffusivity $D^*/c^2$ is infinite at $t=0$. What does "initially" mean here, and how large is the prefactor for a real wafer?

## Answer

Both objections are sound. The separated solution is an approximation for a midplane concentration far below equilibrium, and the square-root law does not start at $t=0$. It helps to see first where the equation comes from.

### The equation and its assumptions

Let $R$ be the net rate of $\mathrm{Au_i}\rightleftharpoons\mathrm{Au_s}+I$. The three balances are

$$\partial_tC_s=R,\qquad \partial_tC_i=D_iC_i''-R,\qquad \partial_tC_I=D_IC_I''+R .$$

Primes on concentrations denote $x$ derivatives. Subtracting the third balance from the first removes $R$:

$$\partial_t(C_s-C_I)=-D_IC_I''.$$

Define $a=C_i/C_i^{eq}$, $v=C_I/C_I^{eq}$, $\rho=C_I^{eq}/C_s^{eq}$ and $D^*=D_IC_I^{eq}/C_s^{eq}$. Division by $C_s^{eq}$ gives

$$\partial_t(c-\rho v)=-D^*v''. \tag{1}$$

A fast reaction imposes mass action, $cv=a$. If gold is also supplied fast enough that $a=1$, then $v=1/c$ and $v''=-(c'/c^2)'$, so

$$\left(1+\frac{\rho}{c^2}\right)\partial_tc=D^*\left(\frac{c'}{c^2}\right)'. \tag{2}$$

Your equation follows when $c\gg\sqrt\rho$, so that few self-interstitials are stored compared with the gold. The slow step is the escape of self-interstitials to the surfaces, which are taken as perfect sinks: $v=c=1$ at $x=\pm d/2$.

### Separation of variables

Write $c=T(t)/u(x)$, so that $v=u/T$. Equation (1) without storage becomes $\dot T/u=-D^*u''/T$. Multiplying by $uT/D^*$ gives

$$\frac{T\dot T}{D^*}=-u\,u''=\lambda .$$

The left side depends on $t$ and the right side on $x$, so $\lambda$ is constant; growth requires $\lambda>0$. The time equation gives $T^2=2\lambda D^*t+T(0)^2$. Take the branch $T(0)=0$.

For the space equation $u''=-\lambda/u$, put $x=0$ at the midplane. Symmetry gives $u'(0)=0$, and the normalization $u(0)=1$ makes $T$ the midplane value $c_m$. Multiplying by $u'$ and integrating,

$$u'^2=-2\lambda\ln u .$$

For $x>0$, $u$ falls. With $u=e^{-s^2}$, the negative root reads

$$-2s\,s'e^{-s^2}=-\sqrt{2\lambda}\,s
\quad\Rightarrow\quad e^{-s^2}s'=\sqrt{\lambda/2}.$$

Cancelling $s$ discards the constant $u=1$, which does not satisfy $u''=-\lambda/u$. Integration from the midplane gives $(\sqrt\pi/2)\,\mathrm{erf}\,s=\sqrt{\lambda/2}\,x$, or

$$\mathrm{erf}\,s=x\sqrt{2\lambda/\pi}.$$

Now the boundary condition. The true condition $v=1$ means $u(d/2)=T=c_m$. While $c_m\ll1$, this is replaced at leading order by $u(d/2)=0$, that is, $s\to\infty$ and $\mathrm{erf}\,s=1$. Hence $\lambda=2\pi/d^2$ and

$$\boxed{c_m=\frac{2}{d}\sqrt{\pi D^*t}},\qquad
c_{sep}(x,t)=c_m\exp\left\{\left[\mathrm{erf}^{-1}\left(\frac{2|x|}{d}\right)\right]^2\right\}.$$

The profile is U-shaped. Its divergence at the faces is the price of replacing $v=1$ by $v=0$ there.

### How much does the wrong surface value matter?

The error can be bounded. In the ideal model $v_t=D^*v^2v''$. Ordered initial and surface values stay ordered: where two solutions first touch, their values agree and the upper one has the larger or equal curvature, so it cannot cross downward. (A small perturbation makes the inequality strict.)

Start from a uniform $c_0<1$, so $v=V_0=1/c_0$. The constant $V_0$ is a solution lying above $v$, hence $v(x,h)\le v(x,0)$ for any delay $h$. Comparing the solution with its delayed copy gives $v_t\le0$, and therefore $v''\le0$.

*Lower bound on $v$.* Let $v_{sep}=1/c_{sep}$ and $t_0=d^2c_0^2/(4\pi D^*)$, the time at which the law reaches $c_0$. Then $v_{sep}(x,t_0)=V_0u\le V_0$, and $v_{sep}=0<1$ at the faces. So $v\ge v_{sep}(x,t+t_0)$.

*Upper bound on $v$.* Let $w=v-1$, which vanishes at the faces. Since $w''\le0$,

$$w_t=D^*(w+1)^2w''\le D^*w^2w''.$$

Thus $w$ stays below any solution of the original equation that starts above it. Choose the separated solution of a slightly thicker wafer at a small time $\delta$; for small enough $\delta$ it exceeds $V_0-1$ throughout the real wafer. Letting $\delta\to0$, and then the extra thickness vanish, gives $w\le v_{sep}(x,t)$. Together,

$$\frac{c_{sep}(x,t)}{1+c_{sep}(x,t)}\le c(x,t)\le c_{sep}(x,t+t_0).$$

At the midplane $c_{sep}=c_m$, and $\sqrt{1+t_0/t}\le1+t_0/(2t)$. Relative to the law's own value, the true concentration is therefore lower by at most a fraction $c_m$, or higher by at most a fraction $t_0/(2t)$. Both errors are small when $t\gg t_0$ and $c_m\ll1$.

### Why it does not begin at $t=0$

There are two separate lower limits.

**Stored self-interstitials.** Suppose gold arrives quickly, before any $I$ escapes from the midplane. Each new substitutional atom leaves one $I$ behind, so $c=\rho(v-1)$. With $v=1/c$,

$$c_0^2+\rho c_0-\rho=0,\qquad c_0\simeq\sqrt\rho\quad(\rho\ll1).$$

This is a plateau. The square root can appear only after $c_m$ has risen well above it.

**Finite gold supply.** Let $\varepsilon=D_IC_I^{eq}/(D_iC_i^{eq})$. Neglecting storage of both mobile species, the balances are $c_t=(D^*/\varepsilon)a''$ and $c_t=-D^*v''$. Hence $(a+\varepsilon v)''=0$. Symmetry and the surface values give $a+\varepsilon v=1+\varepsilon$. Inserting $a=cv$,

$$v=\frac{1+\varepsilon}{c+\varepsilon},\qquad
c_t=D^*(1+\varepsilon)\left[\frac{c'}{(c+\varepsilon)^2}\right]'.$$

With $y=(c+\varepsilon)/(1+\varepsilon)$ this becomes

$$y_t=\frac{D^*}{1+\varepsilon}\left(\frac{y'}{y^2}\right)',\qquad y(\pm d/2)=1 .$$

It is the original equation again. Once the starting value of $y$ is forgotten, and while $y_m\ll1$,

$$c_m\simeq\sqrt{1+\varepsilon}\;\frac{2}{d}\sqrt{\pi D^*t}-\varepsilon .$$

So the window is $\max(\sqrt\rho,\varepsilon)\ll c_m\ll1$.

### Numbers for a wafer

Take $d=500$ µm ($0.05$ cm) at 1273 K, with rough typical values $D^*=4\times10^{-10}$ cm²/s, $C_s^{eq}=10^{16}$ cm⁻³ and $C_I^{eq}=10^{12}$ cm⁻³. After 60 min, $D^*t=1.44\times10^{-6}$ cm², so

$$c_m=\frac{2}{0.05}\sqrt{\pi\times1.44\times10^{-6}}=0.085,$$

or $C_m=8.5\times10^{14}$ cm⁻³.

I also integrated the three balances numerically. The "ideal" run has nearly unlimited supply and little storage: $\varepsilon=10^{-5}$, $\rho=10^{-7}$, $C_i^{eq}/C_s^{eq}=10^{-4}$. The "combined" run has $\varepsilon=0.01$, $\rho=10^{-4}$, $C_i^{eq}/C_s^{eq}=10^{-3}$, and a vacancy channel with $D_VC_V^{eq}=D_IC_I^{eq}$. Recombination equilibrium sets $C_V/C_V^{eq}=1/v$, so $v''$ in (1) becomes $(v-1/v)''$. Storage of vacancies is neglected. With $C_V^{eq}/C_s^{eq}=10^{-2}$ it would raise the storage plateau from 0.010 to about 0.016, while changing $c_m$ at 60 min by less than 1 %. The kick-out rate constant is $10^6$ in units of $4D^*/d^2$ throughout.

| $t$ (min) | law | ideal | combined |
|---:|---:|---:|---:|
| 1 | 0.0110 | 0.0109 | 0.0028 |
| 15 | 0.0425 | 0.0423 | 0.0323 |
| 60 | 0.0851 | 0.0842 | 0.0749 |
| 240 | 0.170 | 0.166 | 0.162 |

The ideal run has an exponent of 0.500 between 1 and 15 min. At 60 min it lies between the bounds 0.078 and 0.085. Nearer the surface the approximation is poorer: at 50 µm depth the separated profile gives 0.193 and the ideal run 0.182.

The combined run grows faster than a square root, with a mean exponent of 0.61 between 15 and 60 min. The supply formula accounts for most of this: it gives 0.0328 and 0.0755 at those times, hence $\ln(0.0755/0.0328)/\ln4=0.60$. Subtracting a constant from a square root raises its logarithmic slope. With $\varepsilon=0.01$ the supply term is not small enough beside $c_m$ for a clean exponent of one half. This conclusion depends on that choice, which may be high for gold. With $\varepsilon=10^{-3}$ and $C_i^{eq}/C_s^{eq}=10^{-2}$ (the same $D_i$), the combined model gives an exponent of about 0.53 and $c_m\approx0.083$ at 60 min.

The storage plateau is $c_0=0.00995$. With storage at $\rho=10^{-4}$ but the ideal run's ample supply, the simulation gives 0.0099 at 0.1 min, where the law gives 0.0035. With $\varepsilon=0.01$, supplying that much gold takes roughly $c_0\varepsilon(d/2)^2/D^*\approx160$ s, so the combined run is still below the plateau at 1 min.

### How far to trust this for real silicon

The inputs are order-of-magnitude choices for gold near 1000 °C; I would trust $C_I^{eq}$ and $\varepsilon$ least. Changing one ingredient of the ideal run at a time, at 60 min, finite supply (with $C_i^{eq}/C_s^{eq}=10^{-3}$) changes $c_m$ by −11 %, storage by −1.7 % and the vacancy channel by +1.5 %. A furnace 10 K hotter raises the law's $c_m$ by about 11 %, for a rough 3 eV activation energy of $D^*$. The absolute concentration $C_m=c_mC_s^{eq}$ also changes through the solubility $C_s^{eq}$. Gold at $C_s^{eq}$ is about $10^{-3}$ of a rough intrinsic carrier density of $10^{19}$ cm⁻³, which supports neglecting its effect on the Fermi level. Imperfect surface sinks are not sized here.

Dislocations break another assumption by absorbing self-interstitials inside the wafer. Model them by a uniform sink, which adds $D^*k^2(v-1)$ to the right side of $c_t=-D^*v''$. For $v\gg1$ the problem still separates:

$$T\dot T=\Lambda D^*,\qquad u''=k^2u-\Lambda/u,$$

$$\frac d2=\int_0^1\frac{du}{\sqrt{k^2(u^2-1)-2\Lambda\ln u}} .$$

The last line follows from the same first integral and surface condition as before. With ample gold supply the $\sqrt t$ law survives, with its prefactor multiplied by $\sqrt{\Lambda/\lambda}$; a finite supply disturbs it more as the sink becomes stronger. For $N=1000$ dislocations per cm², the cylindrical-capture estimate $k^2=2\pi N/\ln(R/r_0)$, with $R=(\pi N)^{-1/2}$ and $r_0=1$ nm, gives 520 cm⁻². The integral then gives a factor of 1.07; the simulation also gives 1.07 at 1 min, with the other ideal inputs fixed. Both use the uniform sink, although the dislocations are about 0.3 mm apart, comparable with the wafer thickness, so this factor is only an estimate. Resolving each line as a perfect sink threading the wafer gives about 1.06 midway between lines and 1.08 averaged over the midplane. The sink becomes comparable with escape to the faces when $k^2$ approaches $\lambda=2\pi/d^2\approx2500$ cm⁻², so "dislocation-free" is a stricter demand for a thicker wafer.

The full numerical output is below.

## Calculated quantities

```
wafer thickness: 500 um; temperature: 1273 K
Dstar (rough): 4.0e-10 cm2/s
C_s^eq (rough): 1.0e+16 cm^-3; C_I^eq (rough): 1.0e+12 cm^-3
D_I implied: 4.0e-06 cm2/s
D_i C_i^eq/(D_I C_I^eq) (rough): 100; eps: 0.010
C_i^eq/C_s^eq (rough): 1.0e-03
D_V C_V^eq/(D_I C_I^eq) (rough): 1.0
lambda d^2/4 by shooting: 1.5707; pi/2: 1.5708
time at which the law would give c_m=1: 138.2 h
midplane c_m: time (min), law, ideal simulation, combined model
     0.1  0.00347  0.00342  0.00000
     1.0  0.01098  0.01094  0.00280
    15.0  0.04254  0.04234  0.03228
    60.0  0.08508  0.08422  0.07489
   240.0  0.17016  0.16610  0.16184
law at 60 min: C_m = 8.51e+14 cm^-3
ideal simulation at 60 min: C_m = 8.42e+14 cm^-3
combined model at 60 min: C_m = 7.49e+14 cm^-3
lower bound c_sep/(1+c_sep) at 60 min: 0.07841
exponent, ideal, 1 to 15 min: 0.4996
exponent, combined, 15 to 60 min: 0.6070
profile at 60 min: depth (um), separated c, ideal simulation c
     50  0.19340  0.18161
    125  0.10681  0.10481
    250  0.08508  0.08422
storage plateau c_0: formula 0.00995, simulated 0.00994
change of c_m at 60 min against the ideal simulation:
  stored self-interstitials: -1.71 %
  finite gold supply: -11.07 %
  vacancy channel: +1.54 %
  dislocations: +7.04 %
combined model against the law at 60 min: -11.98 %
supply-shift formula at 60 min: 0.07464; simulated: 0.07490
midplane a in combined model at 60 min: 0.884
dislocation density: 1000 cm^-2; core radius: 1 nm
sink strength k^2: 520 cm^-2
dislocation prefactor gain: quadrature 1.0739, simulated 1.0735
sink strength equal to lambda: 2513 cm^-2
activation energy of Dstar (rough): 3.0 eV
change of c_m for +10 K: +11.2 %
intrinsic carriers (rough): 1.0e+19 cm^-3; C_s^eq/n_i: 1.0e-03
largest c_m change on halving the grid: 0.001 %
```
